# Etch synergy of a directional two-step cycle from three measured removals: a program that tests the result

```python
# Result under test: the etch synergy of a two-step etch cycle is
#     S = (E - a - b) / E,
# which is 0.90 for E = 0.70 nm, a = 0.03 nm, b = 0.04 nm.
# E: thickness removed per full cycle (modification, then ions)
# a: thickness removed per cycle by the modification step alone
# b: thickness removed per cycle by the ion step alone
# A slab-by-slab etch model supplies independent depths for all three runs.
# Model: modification removes a and leaves a modified layer of thickness m;
# ions remove modified material at rate f and bare material at rate s.
# Predicted excess: E - a - b = (f - s) * min(m / f, ion time).
import math
import numpy as np

SLAB = 0.001        # nm, bookkeeping slab, not an atomic layer
CYCLES = 100


def synergy(full, mod_only, ion_only):
    return (full - mod_only - ion_only) / full


def etched_depth(use_mod, use_ions, ion_time, fast, slow, layer, loss):
    """Count slabs removed in CYCLES cycles; return total depth in nm."""
    loss_slabs = round(loss / SLAB)
    layer_slabs = round(layer / SLAB)
    top = 0          # number of slabs already removed
    front = 0        # slabs with index below front are modified
    for _ in range(CYCLES):
        if use_mod:
            top += loss_slabs
            front = max(front, top + layer_slabs)
        if use_ions:
            clock = 0.0
            while True:
                rate = fast if top < front else slow
                step = SLAB / rate
                if clock + step > ion_time + 1e-9:   # rounding guard
                    break
                clock += step
                top += 1
    return top * SLAB


def three_runs(ion_time, fast, slow, layer, loss):
    args = (ion_time, fast, slow, layer, loss)
    return (etched_depth(True, True, *args),
            etched_depth(True, False, *args),
            etched_depth(False, True, *args))


# Given data of the exercise
E, a, b = 0.70, 0.03, 0.04
excess = E - a - b
S = synergy(E, a, b)
print(f"Full-cycle removal E: {E:.2f} nm")
print(f"Modification alone a: {a:.2f} nm")
print(f"Ion step alone b: {b:.2f} nm")
print(f"Sum of separate removals a+b: {a + b:.2f} nm")
print(f"Excess E-a-b: {excess:.2f} nm")
print(f"Synergy S: {S:.4f} = {100 * S:.1f} percent")

# Slab model with round parameters
m, f, s = 0.64, 0.064, 0.001     # nm, nm/s, nm/s
print(f"Model modified layer m: {m:.2f} nm")
print(f"Model ion removal rate, modified f: {f:.3f} nm/s")
print(f"Model ion removal rate, bare s: {s:.3f} nm/s")
print(f"Time to clear modified layer m/f: {m / f:.1f} s")

results = {}
for ion_time in (5.0, 40.0, 80.0):
    depths = three_runs(ion_time, f, s, m, a)
    full, mod_only, ion_only = (d / CYCLES for d in depths)
    counted_excess = full - mod_only - ion_only
    predicted_excess = (f - s) * min(m / f, ion_time)
    assert math.isclose(counted_excess, predicted_excess, abs_tol=1e-9)
    results[ion_time] = synergy(*depths)
    print(f"Ion step {ion_time:.0f} s: E = {full:.3f} nm, "
          f"a = {mod_only:.3f} nm, b = {ion_only:.3f} nm")
    print(f"  excess = {counted_excess:.3f} nm, "
          f"S = {100 * results[ion_time]:.1f} percent")
    if ion_time == 40.0:
        assert np.allclose([full, mod_only, ion_only], [E, a, b], atol=1e-9)
        print(f"  depths after {CYCLES} cycles: full {depths[0]:.1f} nm, "
              f"modification {depths[1]:.1f} nm, ions {depths[2]:.1f} nm")

assert math.isclose(results[40.0], S, abs_tol=1e-9)
assert math.isclose(S, 0.90, abs_tol=1e-12)
# An incompletely cleared layer can show the same synergy
assert math.isclose(results[5.0], results[40.0], abs_tol=1e-9)
# Over-long ion exposure lowers the synergy
assert results[80.0] < results[40.0] - 0.01

# Control: modification does not change the ion removal rate
control = three_runs(40.0, s, s, m, a)
S_control = synergy(*control)
assert abs(S_control) < 1e-9
print(f"Control with f = s: E = {control[0] / CYCLES:.3f} nm, "
      f"S = {100 * abs(S_control):.1f} percent")

# Independent standard uncertainties, checked by random sampling
u = 0.01            # nm, assumed for each of E, a and b
part_E = (a + b) * u / E**2
part_a = u / E
part_b = u / E
u_S = math.sqrt(part_E**2 + part_a**2 + part_b**2)
rng = np.random.default_rng(7)
noise = rng.normal(0.0, u, size=(3, 400000))
sampled = synergy(E + noise[0], a + noise[1], b + noise[2])
# 1 percent covers sampling noise and the neglected curvature
assert math.isclose(float(np.std(sampled)), u_S, rel_tol=0.01)
print(f"Assumed uncertainty of each thickness: {u:.2f} nm")
print(f"Share of u_S from E alone: {100 * part_E:.2f} percentage points")
print(f"Share of u_S from a alone: {100 * part_a:.2f} percentage points")
print(f"Share of u_S from b alone: {100 * part_b:.2f} percentage points")
print(f"Uncertainty u_S, formula: {100 * u_S:.2f} percentage points")
print(f"Uncertainty u_S, sampled: {100 * np.std(sampled):.2f} "
      "percentage points")

print("PASS")
```

Running it gives:

```
Full-cycle removal E: 0.70 nm
Modification alone a: 0.03 nm
Ion step alone b: 0.04 nm
Sum of separate removals a+b: 0.07 nm
Excess E-a-b: 0.63 nm
Synergy S: 0.9000 = 90.0 percent
Model modified layer m: 0.64 nm
Model ion removal rate, modified f: 0.064 nm/s
Model ion removal rate, bare s: 0.001 nm/s
Time to clear modified layer m/f: 10.0 s
Ion step 5 s: E = 0.350 nm, a = 0.030 nm, b = 0.005 nm
  excess = 0.315 nm, S = 90.0 percent
Ion step 40 s: E = 0.700 nm, a = 0.030 nm, b = 0.040 nm
  excess = 0.630 nm, S = 90.0 percent
  depths after 100 cycles: full 70.0 nm, modification 3.0 nm, ions 4.0 nm
Ion step 80 s: E = 0.740 nm, a = 0.030 nm, b = 0.080 nm
  excess = 0.630 nm, S = 85.1 percent
Control with f = s: E = 0.070 nm, S = 0.0 percent
Assumed uncertainty of each thickness: 0.01 nm
Share of u_S from E alone: 0.14 percentage points
Share of u_S from a alone: 1.43 percentage points
Share of u_S from b alone: 1.43 percentage points
Uncertainty u_S, formula: 2.03 percentage points
Uncertainty u_S, sampled: 2.03 percentage points
PASS
```
